# Oxide-ion conductivity from the charge diffusivity: a program that tests the result

```python
# Result under test: sigma = n q^2 D_sigma / (k_B T) for mobile oxide ions.
# n: density of all oxide ions; q = 2e: charge magnitude; T: temperature.
# X: summed ion displacement along the force; M: number of ions.
# D_sigma = lim <X^2>/(2 M t) at zero field (charge diffusivity).
# Lattice tests use k_B T = 1, hop length = 1, bare hop rate = 1;
# F = q E (hop length)/(k_B T) is the reduced field.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh, expm
from scipy.special import i0e, i1e

LX, LY, VACANCIES = 4, 3, 2
SITES = LX * LY
IONS = SITES - VACANCIES


def neighbours(site):
    x, y = site % LX, site // LX
    return [((x + dx) % LX + LX * ((y + dy) % LY), dx)
            for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1))]


class LatticeGas:
    """Exact master equation with one tagged ion and two vacancies."""

    def __init__(self, site_energy, repulsion):
        states = [(tag, pair) for tag in range(SITES)
                  for pair in itertools.combinations(range(SITES), 2)
                  if tag not in pair]
        index = {state: i for i, state in enumerate(states)}
        energy = []
        for tag, (a, b) in states:
            adjacent = b in [site for site, _ in neighbours(a)]
            energy.append(site_energy[a] + site_energy[b]
                          + repulsion * adjacent)
        self.energy = np.array(energy)
        self.p = np.exp(-self.energy)
        self.p /= self.p.sum()
        moves = []
        for i, (tag, pair) in enumerate(states):
            for vacancy in pair:
                for ion, dx in neighbours(vacancy):
                    if ion in pair:
                        continue
                    other = pair[0] if pair[1] == vacancy else pair[1]
                    new_pair = tuple(sorted((other, ion)))
                    tagged = ion == tag
                    new_tag = vacancy if tagged else tag
                    # The ion travels from its site to the vacancy.
                    moves.append((i, index[(new_tag, new_pair)],
                                  -dx, -dx if tagged else 0))
        self.src, self.dst, self.dx, self.dtag = np.array(moves).T

    def rates(self, field):
        change = self.energy[self.dst] - self.energy[self.src]
        return np.exp(-change / 2 + field * self.dx / 2)

    def matrix(self, field=0.0, tilt=0.0, step=None):
        step = self.dx if step is None else step
        rate = self.rates(field)
        factor = np.exp(tilt * step)
        size = len(self.p)
        result = np.zeros((size, size), dtype=factor.dtype)
        np.add.at(result, (self.dst, self.src), rate * factor)
        np.add.at(result, (self.src, self.src), -rate)
        return result

    def spreading(self, step):
        """Half the long-time growth rate of the variance, zero field."""
        wave = 1e-3
        root = np.sqrt(self.p)
        m = self.matrix(tilt=1j * wave, step=step)
        h = m * root[None, :] / root[:, None]
        assert np.allclose(h, h.conj().T, atol=1e-12)
        last = len(root) - 1
        top = eigvalsh(h, subset_by_index=[last, last])[0]
        return -top / wave**2

    def steady_current(self, field):
        m = self.matrix(field=field)
        m[-1, :] = 1.0
        rhs = np.zeros(len(self.p))
        rhs[-1] = 1.0
        p = np.linalg.solve(m, rhs)
        return np.sum(p[self.src] * self.rates(field) * self.dx)


# Weak-field current against equilibrium spreading, with interactions.
rng = np.random.default_rng(4)
gas = LatticeGas(rng.normal(0.0, 0.6, SITES), 0.8)
d_charge = gas.spreading(gas.dx) / IONS
d_tracer = gas.spreading(gas.dtag)
small_field = 1e-3
d_from_current = gas.steady_current(small_field) / small_field / IONS
d_no_memory = 0.5 * np.sum(gas.p[gas.src] * gas.rates(0.0)
                           * gas.dx**2) / IONS
assert abs(d_from_current / d_charge - 1) < 1e-4
assert d_charge < 0.995 * d_no_memory
assert abs(d_tracer / d_from_current - 1) > 0.1

# P(X) = exp(F X) P(-X), checked through its generating function.
finite_field, duration, tilt = 0.7, 1.5, 0.3


def generating_function(theta):
    m = gas.matrix(field=finite_field, tilt=theta)
    return np.sum(expm(m * duration) @ gas.p)


g_left = generating_function(tilt)
g_right = generating_function(-finite_field - tilt)
assert abs(g_left / g_right - 1) < 1e-8
assert abs(g_left - 1) > 0.01

# Uniform lattice: no memory in X, and a sinh current at high field.
uniform = LatticeGas(np.zeros(SITES), 0.0)
d_uniform = uniform.spreading(uniform.dx) / IONS
blocking = VACANCIES / (SITES - 1)
assert abs(d_uniform / blocking - 1) < 1e-5
high_current = uniform.steady_current(1.0) / IONS
assert abs(high_current / (2 * np.sinh(0.5) * blocking) - 1) < 1e-8

# Tracer correlation for one vacancy on an infinite simple cubic lattice.
integral = quad(lambda z: i0e(z)**2 * i1e(z) / z, 0, np.inf,
                epsabs=1e-9, limit=200)[0]
mean_cosine = -integral
f_cubic = (1 + mean_cosine) / (1 - mean_cosine)


def finite_cube_correlation(length):
    """Direct tracer spreading; states are vacancy-minus-tracer vectors."""
    half = length // 2
    axis = range(-half, half + 1)
    points = [r for r in itertools.product(axis, repeat=3)
              if r != (0, 0, 0)]
    index = {r: i for i, r in enumerate(points)}
    h = np.zeros((len(points), len(points)), dtype=complex)
    wave = 1e-2
    for i, r in enumerate(points):
        for direction in range(3):
            for sign in (-1, 1):
                new = list(r)
                new[direction] += sign
                new = tuple((c + half) % length - half for c in new)
                phase = 1.0
                if new == (0, 0, 0):
                    # Tracer and vacancy exchange their positions.
                    new = tuple(-c for c in r)
                    phase = np.exp(1j * wave * r[0])
                h[index[new], i] += phase
                h[i, i] -= 1.0
    assert np.allclose(h, h.conj().T)
    last = len(points) - 1
    top = eigvalsh(h, subset_by_index=[last, last])[0]
    return -top / wave**2 * len(points)


cube_length = 9
f_finite = finite_cube_correlation(cube_length)
# The tolerance covers the finite-cube error, of order 1/length^3.
assert abs(f_finite - f_cubic) < 0.004

# Worked example: regime of calcia-stabilised zirconia.
e = const.e
k_ev = const.k / e
n = 5.6e22                 # cm^-3
diffusivity = 1e-7         # cm^2/s
temperature = 1273.0       # K
charge_number = 2
kt_ev = k_ev * temperature
mobility = charge_number * diffusivity / kt_ev
sigma = n * charge_number * e * mobility
sigma_single = n * e * diffusivity / kt_ev
assert abs(sigma - 0.033) < 0.0005

calcia = 0.12              # mole fraction CaO
lattice_nm = 0.513         # rough cubic lattice parameter
site_density = 8 / (lattice_nm * 1e-7)**3
vacancy_fraction = calcia / 2
n_crystal = site_density * (1 - vacancy_fraction)
assert abs(n_crystal / n - 1) < 0.03
n_vacancy = n * vacancy_fraction / (1 - vacancy_fraction)
d_vacancy = n * diffusivity / n_vacancy
thickness_um = 100.0
area_resistance = thickness_um * 1e-4 / sigma

# Sizes of neglected effects, from rough material parameters.
sigma_if_tracer = sigma / f_cubic
expansion = 1e-5           # 1/K, rough linear coefficient
density_loss = 1 - (1 + expansion * (temperature - 300))**-3
activation = 1.2           # eV, rough, for the diffusivity


def sigma_at(t):
    boltzmann = np.exp(activation / k_ev * (1 / temperature - 1 / t))
    return sigma * boltzmann * temperature / t


voltage = 1.0
field_v_cm = voltage / (thickness_um * 1e-4)
hop_nm = lattice_nm / 2
reduced_field = charge_number * field_v_cm * hop_nm * 1e-7 / kt_ev
nonlinearity = reduced_field**2 / 24
electron_mobility = 0.1    # cm^2/(V s), rough assumed value
electron_density = 0.01 * sigma / (e * electron_mobility)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("LATTICE TESTS (reduced units)")
show("lattice sites", SITES)
show("ions", IONS)
show("charge diffusivity from spreading", d_charge, digits=6)
show("charge diffusivity from current", d_from_current, digits=6)
show("value without memory", d_no_memory, digits=6)
show("tracer diffusivity", d_tracer, digits=6)
show("tracer/charge ratio", d_tracer / d_charge)
show("finite field F", finite_field)
show("duration", duration)
show("tilt theta", tilt)
show("generating function at theta", g_left, digits=8)
show("generating function at -F-theta", g_right, digits=8)
show("cubic mean cosine", mean_cosine, digits=5)
show("cubic correlation factor, infinite", f_cubic, digits=5)
show("finite cube edge", cube_length, "sites")
show("cubic correlation factor, finite cube", f_finite, digits=5)
print("WORKED EXAMPLE")
show("oxide density n", n, "cm^-3")
show("charge diffusivity", diffusivity, "cm^2/s")
show("temperature", temperature, "K")
show("thermal energy", kt_ev, "eV", 5)
show("ion mobility", mobility, "cm^2/(V s)")
show("conductivity", sigma, "S/cm")
show("conductivity in SI", sigma * 100, "S/m")
show("wrong result with charge e", sigma_single, "S/cm")
show("CaO mole fraction", calcia)
show("rough lattice parameter", lattice_nm, "nm")
show("oxygen site density", site_density, "cm^-3")
show("oxide density from crystal", n_crystal, "cm^-3")
show("vacant fraction of oxygen sites", vacancy_fraction)
show("vacancy density", n_vacancy, "cm^-3")
show("vacancy charge diffusivity", d_vacancy, "cm^2/s")
show("membrane thickness", thickness_um, "um")
show("area resistance", area_resistance, "ohm cm^2")
print("NEGLECTED EFFECTS")
show("conductivity if D were tracer", sigma_if_tracer, "S/cm")
show("rough linear expansion", expansion, "1/K")
show("density loss from 300 K", 100 * density_loss, "%", 3)
show("rough activation energy", activation, "eV")
show("conductivity change for +10 K",
     100 * (sigma_at(temperature + 10) / sigma - 1), "%", 3)
show("conductivity at 1073 K", sigma_at(1073.0), "S/cm", 3)
show("applied voltage", voltage, "V")
show("field", field_v_cm, "V/cm")
show("hop length", hop_nm, "nm")
show("reduced field per hop", reduced_field, digits=3)
show("relative field nonlinearity", nonlinearity, digits=3)
show("rough electron mobility", electron_mobility, "cm^2/(V s)")
show("electron density adding 1 %", electron_density, "cm^-3", 3)
print("tests ok")
```

Output:

```
LATTICE TESTS (reduced units)
lattice sites: 12
ions: 10
charge diffusivity from spreading: 0.159308
charge diffusivity from current: 0.159308
value without memory: 0.167326
tracer diffusivity: 0.0914735
tracer/charge ratio: 0.5742
finite field F: 0.7
duration: 1.5
tilt theta: 0.3
generating function at theta: 2.1647531
generating function at -F-theta: 2.1647531
cubic mean cosine: -0.20984
cubic correlation factor, infinite: 0.65311
finite cube edge: 9 sites
cubic correlation factor, finite cube: 0.65443
WORKED EXAMPLE
oxide density n: 5.6e+22 cm^-3
charge diffusivity: 1e-07 cm^2/s
temperature: 1273 K
thermal energy: 0.1097 eV
ion mobility: 1.823e-06 cm^2/(V s)
conductivity: 0.03272 S/cm
conductivity in SI: 3.272 S/m
wrong result with charge e: 0.008179 S/cm
CaO mole fraction: 0.12
rough lattice parameter: 0.513 nm
oxygen site density: 5.926e+22 cm^-3
oxide density from crystal: 5.57e+22 cm^-3
vacant fraction of oxygen sites: 0.06
vacancy density: 3.574e+21 cm^-3
vacancy charge diffusivity: 1.567e-06 cm^2/s
membrane thickness: 100 um
area resistance: 0.3057 ohm cm^2
NEGLECTED EFFECTS
conductivity if D were tracer: 0.05009 S/cm
rough linear expansion: 1e-05 1/K
density loss from 300 K: 2.86 %
rough activation energy: 1.2 eV
conductivity change for +10 K: 8.05 %
conductivity at 1073 K: 0.00505 S/cm
applied voltage: 1 V
field: 100 V/cm
hop length: 0.2565 nm
reduced field per hop: 4.68e-05
relative field nonlinearity: 9.11e-11
rough electron mobility: 0.1 cm^2/(V s)
electron density adding 1 %: 2.04e+16 cm^-3
tests ok
```
